# Dopant Solubility Limit from Coexistence with a Competing Compound: verification in Python

```python
# Result under test: solubility limit of a dopant D in an elemental host H that
# coexists with a compound H_m D_n.
#   neutral dopant:  x (1-x)^(m/n) = exp(-E_f/kT), x = dopant site fraction
#   ionized acceptor: N p = K = Ns Nv exp(-E0/kT),  N = K / sqrt(K + ni^2)
# N: dopant density, p: hole density, Ns: site density, Nv: valence band
# effective density, ni: intrinsic density, E0: formation free energy of D- at
# coexistence, Fermi level at the valence band edge. Densities in cm^-3,
# energies in eV, lengths in nm. Elemental H and D are the zeros of energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn, expit, gammaln, xlogy

k_B = const.k / const.e
T = 1000.0 + const.zero_Celsius
kT = k_B * T
Ns = 5.0e22
m_host, n_dop = 1, 3
E_sub = 0.60
dG_compound = -0.45
gap = 0.77
mass = 1.1
eps_r = 11.7
E0 = E_sub - dG_compound / n_dop


def band_density(temp):
    k2 = mass * const.m_e * const.k * temp / (2 * np.pi * const.hbar**2)
    return 2 * k2**1.5 * 1e-6


def intrinsic(temp, eg=gap):
    return band_density(temp) * np.exp(-eg / (2 * k_B * temp))


def product_K(temp, energy):
    return Ns * band_density(temp) * np.exp(-energy / (k_B * temp))


def limit(temp, energy, eg=gap):
    K = product_K(temp, energy)
    return K / np.sqrt(K + intrinsic(temp, eg)**2)


Nv = band_density(T)
ni = intrinsic(T)
K = product_K(T, E0)
N = limit(T, E0)
p = np.sqrt(K + ni**2)
x = N / Ns

# Effective density of states from a direct sum over wave vectors
k_th = np.sqrt(2 * mass * const.m_e * const.k * T) / const.hbar
states = quad(lambda s: s**2 * np.exp(-s**2), 0, 12)[0] * k_th**3 / np.pi**2
assert abs(states * 1e-6 / Nv - 1) < 1e-8

# Mixing chemical potentials from exact counting of placements


def log_ways(hosts, dopants):
    return (gammaln(hosts + dopants + 1) - gammaln(hosts + 1)
            - gammaln(dopants + 1))


h0, d0 = 1.0e6, 2.0e5
base = log_ways(h0, d0)
assert abs(base - log_ways(h0, d0 + 1) - np.log(d0 / (h0 + d0))) < 1e-4
assert abs(base - log_ways(h0 + 1, d0) - np.log(h0 / (h0 + d0))) < 1e-4

# Free energies in units of kT, minimized numerically


def mixing(hosts, dopants):
    total = hosts + dopants
    return xlogy(hosts, hosts / total) + xlogy(dopants, dopants / total)


def carriers(density):
    """Minimum carrier free energy per site; density = acceptors per site."""
    band = Nv / Ns

    def energy(log_n):
        n = np.exp(log_n)
        h = density + n
        return (h * (np.log(h / band) - 1)
                + n * (np.log(n / band) - 1 + gap / kT))
    return minimize_scalar(energy, bounds=(-35, -3), method="bounded",
                           options={"xatol": 1e-9}).fun


def closed_system(e_dop, g_phase, m, n, d_tot, charged):
    """Share D between host and second phase; return site fraction, G/kT."""
    def gibbs(log_d):
        d = np.exp(log_d)
        units = (d_tot - d) / n
        h = 1.0 - m * units
        g = units * g_phase / kT + d * e_dop / kT + mixing(h, d)
        if charged:
            g += (h + d) * carriers(d / (h + d))
        return g
    best = minimize_scalar(gibbs, bounds=(np.log(1e-8), np.log(d_tot)),
                           method="bounded", options={"xatol": 1e-10})
    d = np.exp(best.x)
    h = 1.0 - m * (d_tot - d) / n
    return d / (h + d), best.fun


# Neutral dopant, deliberately concentrated
e_neutral = 2 * kT
x_min, _ = closed_system(e_neutral + dG_compound / n_dop, dG_compound,
                         m_host, n_dop, 1.0, False)
ratio = m_host / n_dop
x_law = brentq(lambda y: y * (1 - y)**ratio - np.exp(-2.0),
               1e-9, n_dop / (m_host + n_dop))
assert abs(x_min / x_law - 1) < 1e-5

# Ionized acceptor: strong doping, then near-intrinsic doping
x_num, G_comp = closed_system(E_sub, dG_compound, m_host, n_dop, 0.02, True)
assert abs(x_num / x - 1) < 0.01
correction = (1 + 2 * ratio) * x / 2
assert abs((x_num / x - 1) / correction - 1) < 0.05
e_weak = 1.35
x_weak, _ = closed_system(e_weak + dG_compound / n_dop, dG_compound,
                          m_host, n_dop, 0.02, True)
assert 0.2 < product_K(T, e_weak) / ni**2 < 5
assert abs(x_weak * Ns / limit(T, e_weak) - 1) < 2e-3

# Elemental dopant as the second phase: higher solubility, higher free energy
N_elem = limit(T, E_sub)
x_elem, G_elem = closed_system(E_sub, 0.0, 0, 1, 0.02, True)
assert abs(x_elem * Ns / N_elem - 1) < 0.01
assert G_comp < G_elem and N < N_elem

# Open system with the dopant reservoir below coexistence
under = 0.10
N_under = limit(T, E0 + under)


def grand(log_d):
    d = np.exp(log_d)
    return d * (E0 + under) / kT + mixing(1 - d, d) + carriers(d)


open_min = minimize_scalar(grand, bounds=(-18, -2), method="bounded",
                           options={"xatol": 1e-10})
assert abs(np.exp(open_min.x) * Ns / N_under - 1) < 0.005

# Temperature slope at constant E0 and gap
share = ni**2 / (K + ni**2)
E_act = ((1 + share) * (E0 + 1.5 * kT) / 2
         - share * (gap / 2 + 1.5 * kT))
dT = 0.5
slope = (np.log(limit(T + dT, E0) / limit(T - dT, E0))
         / (1 / (k_B * (T - dT)) - 1 / (k_B * (T + dT))))
assert abs(slope / E_act - 1) < 1e-5

# Neglected effect: Fermi-Dirac statistics of the holes


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda s: s**2 * expit(eta - s**2), 0, 10)[0]


assert abs(fermi_half(-15) / np.exp(-15) - 1) < 1e-5

# Neglected effect: acceptor-hole attraction, linear response of the hole gas.
# The screening is Maxwellian, also in the limit with degenerate holes.
# Exchange and correlation among the holes are left out. Their shift has the
# same sign and about the same size as the one kept, so the limits with
# attraction do not give the full effect of the interactions.
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9
h2_2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18


def smear(y):
    return dawsn(y) / y


def direct_response(q):
    return 2 * quad(lambda k: (np.exp(-(k - q / 2)**2)
                               - np.exp(-(k + q / 2)**2))
                    / (2 * k * q * np.sqrt(np.pi)), 0, 12)[0]


for q_test in (0.7, 2.5):
    assert abs(direct_response(q_test) / smear(q_test / 2) - 1) < 1e-6


def ion_energy(density, quantum=True):
    kap2 = 4 * np.pi * coul * density * 1e-21 / (eps_r * kT)
    kap = np.sqrt(kap2)

    def integrand(t):
        g = smear(np.sqrt(h2_2m / kT) * kap * t / 2) if quantum else 1.0
        return g / (t**2 + g)
    return coul * kap / (np.pi * eps_r) * quad(integrand, 0, np.inf)[0]


screen = np.sqrt(eps_r * kT / (4 * np.pi * coul * p * 1e-21))
classical = coul / (2 * eps_r * screen)
assert abs(ion_energy(p, False) / classical - 1) < 1e-6


def pair_shift(density):
    up, down = 1.01 * density, 0.99 * density
    return (up * ion_energy(up) - down * ion_energy(down)) / (up - down)


def extended_limit(degenerate, attraction):
    def residual(log_N):
        dens = np.exp(log_N)
        holes = (dens + np.sqrt(dens**2 + 4 * ni**2)) / 2
        eta = np.log(holes / Nv)
        if degenerate:
            eta = brentq(lambda z: fermi_half(z) - holes / Nv, -20, 30)
        shift = pair_shift(dens) if attraction else 0.0
        return np.log(dens / Ns) + eta + (E0 - shift) / kT
    return np.exp(brentq(residual, np.log(1e18), np.log(2e21)))


assert abs(extended_limit(False, False) / N - 1) < 1e-8
N_deg = extended_limit(True, False)
N_coul = extended_limit(False, True)
N_both = extended_limit(True, True)
assert N_deg < N < N_coul

# Does a screened acceptor still bind a hole? Zero-energy radial solution:
# a negative final slope or a node means that a bound state exists.
# The answer holds for the rough binding energy below, which implies a hole
# much lighter than the mass used for Nv. With that heavier mass, a shallow
# level survives the same screening.
binding = 0.045
bohr = coul / (2 * eps_r * binding)


def binds(length):
    sol = solve_ivp(lambda r, u: [u[1], -2 * np.exp(-r / length) / r * u[0]],
                    (1e-6, 40), [1e-6, 1.0], rtol=1e-8, atol=1e-10)
    return bool(sol.y[1, -1] < 0 or np.any(sol.y[0] < 0))


assert binds(1.0) and not binds(0.7)
bound = binds(screen / bohr)

# Neglected effect: elastic interaction scale, bulk modulus * volume^2 * density
bulk_GPa, relax_vol = 100.0, 0.015
elastic = bulk_GPa * 1e9 / const.e * 1e-27 * relax_vol**2 * N * 1e-21

T_low = 800.0 + const.zero_Celsius
N_low = limit(T_low, E0)
total = 3.0e20
gap_change = limit(T, E0, gap - 0.1) / N - 1

print(f"Temperature: {T:.2f} K; kT: {kT:.4f} eV")
print(f"Site density Ns: {Ns:.2e} cm^-3")
print(f"Compound indices m, n: {m_host}, {n_dop}")
print(f"Substitution energy vs elemental dopant: {E_sub:.2f} eV")
print(f"Compound formation energy: {dG_compound:.2f} eV per formula unit")
print(f"Formation energy E0 at coexistence: {E0:.3f} eV")
print(f"Gap: {gap:.2f} eV; band masses: {mass:.1f} electron masses")
print(f"Nv (= Nc): {Nv:.3e} cm^-3")
print(f"Intrinsic density ni: {ni:.3e} cm^-3")
print(f"Solubility product K: {K:.3e} cm^-6")
print(f"K/ni^2: {K / ni**2:.1f} (no unit)")
print(f"Solubility limit N: {N:.3e} cm^-3 = {N * 1e-21:.4f} nm^-3")
print(f"Site fraction x: {x:.5f} (no unit)")
print(f"Hole density p: {p:.3e} cm^-3")
print(f"Fermi level above valence edge: {-kT * np.log(p / Nv):.4f} eV")
print(f"False limit, Fermi level held intrinsic: {K / ni:.3e} cm^-3")
print(f"Limit against elemental dopant: {N_elem:.3e} cm^-3")
print(f"Elemental/compound limit ratio: {N_elem / N:.3f} (no unit)")
print(f"Reservoir undersaturation: {under:.2f} eV")
print(f"Density with that reservoir: {N_under:.3e} cm^-3")
print(f"Ratio to limit: {N_under / N:.4f} (no unit)")
print(f"exp(-Delta/2kT): {np.exp(-under / (2 * kT)):.4f} (no unit)")
print(f"exp(-Delta/kT): {np.exp(-under / kT):.4f} (no unit)")
print(f"Slope energy, formula: {E_act:.4f} eV; numeric: {slope:.4f} eV")
print(f"Limit at {T_low:.2f} K: {N_low:.3e} cm^-3")
print(f"Ratio of limits, 800 C to 1000 C: {N_low / N:.3f} (no unit)")
print(f"Total dopant in layer: {total:.2e} cm^-3")
print(f"Active share at 1000 C: {100 * N / total:.1f} %")
print(f"Dopant in compound: {total - N:.3e} cm^-3")
print(f"Neutral test x: minimum {x_min:.6f}, law {x_law:.6f} (no unit)")
print(f"Charged test N, minimum: {x_num * Ns:.4e} cm^-3")
print(f"Its excess over N: {100 * (x_num / x - 1):.4f} %")
print(f"Predicted excess: {100 * correction:.4f} %")
print(f"Near-intrinsic test E0: {e_weak:.2f} eV")
print(f"Near-intrinsic N, minimum: {x_weak * Ns:.4e} cm^-3")
print(f"Near-intrinsic N, formula: {limit(T, e_weak):.4e} cm^-3")
print(f"Limit with degenerate holes: {N_deg:.3e} cm^-3")
print(f"Change by degeneracy: {100 * (N_deg / N - 1):.1f} %")
print(f"Relative permittivity: {eps_r:.1f} (no unit)")
print(f"Classical hole screening length: {screen:.3f} nm")
print(f"Ion energy, classical: {classical:.4f} eV")
print(f"Ion energy, quantum smeared: {ion_energy(p):.4f} eV")
print(f"Pair shift at N: {pair_shift(N):.4f} eV")
print(f"Limit with attraction: {N_coul:.3e} cm^-3")
print(f"Limit with attraction and degeneracy: {N_both:.3e} cm^-3")
print(f"Change by both: {100 * (N_both / N - 1):.1f} %")
print(f"Isolated acceptor binding (rough): {binding:.3f} eV")
print(f"Hydrogenic radius: {bohr:.3f} nm")
print(f"Screening length/radius: {screen / bohr:.3f} (no unit)")
print(f"Screened acceptor of rough binding binds a hole: {'yes' if bound else 'no'}")
print(f"Bulk modulus (rough): {bulk_GPa:.0f} GPa")
print(f"Relaxation volume size (rough): {relax_vol:.3f} nm^3")
print(f"Elastic interaction scale: {elastic:.4f} eV")
print(f"Elastic scale over twice kT, not the change of N: {100 * elastic / (2 * kT):.1f} %")
print(f"Change of N for gap smaller by 0.1 eV: {100 * gap_change:.2f} %")
print("success")
```

Running it gives:

```
Temperature: 1273.15 K; kT: 0.1097 eV
Site density Ns: 5.00e+22 cm^-3
Compound indices m, n: 1, 3
Substitution energy vs elemental dopant: 0.60 eV
Compound formation energy: -0.45 eV per formula unit
Formation energy E0 at coexistence: 0.750 eV
Gap: 0.77 eV; band masses: 1.1 electron masses
Nv (= Nc): 2.531e+20 cm^-3
Intrinsic density ni: 7.573e+18 cm^-3
Solubility product K: 1.360e+40 cm^-6
K/ni^2: 237.1 (no unit)
Solubility limit N: 1.164e+20 cm^-3 = 0.1164 nm^-3
Site fraction x: 0.00233 (no unit)
Hole density p: 1.168e+20 cm^-3
Fermi level above valence edge: 0.0848 eV
False limit, Fermi level held intrinsic: 1.795e+21 cm^-3
Limit against elemental dopant: 2.309e+20 cm^-3
Elemental/compound limit ratio: 1.984 (no unit)
Reservoir undersaturation: 0.10 eV
Density with that reservoir: 7.354e+19 cm^-3
Ratio to limit: 0.6320 (no unit)
exp(-Delta/2kT): 0.6340 (no unit)
exp(-Delta/kT): 0.4019 (no unit)
Slope energy, formula: 0.4569 eV; numeric: 0.4569 eV
Limit at 1073.15 K: 5.416e+19 cm^-3
Ratio of limits, 800 C to 1000 C: 0.465 (no unit)
Total dopant in layer: 3.00e+20 cm^-3
Active share at 1000 C: 38.8 %
Dopant in compound: 1.836e+20 cm^-3
Neutral test x: minimum 0.142448, law 0.142448 (no unit)
Charged test N, minimum: 1.1658e+20 cm^-3
Its excess over N: 0.1967 %
Predicted excess: 0.1939 %
Near-intrinsic test E0: 1.35 eV
Near-intrinsic N, minimum: 5.3544e+18 cm^-3
Near-intrinsic N, formula: 5.3525e+18 cm^-3
Limit with degenerate holes: 1.079e+20 cm^-3
Change by degeneracy: -7.3 %
Relative permittivity: 11.7 (no unit)
Classical hole screening length: 0.779 nm
Ion energy, classical: 0.0790 eV
Ion energy, quantum smeared: 0.0609 eV
Pair shift at N: 0.0848 eV
Limit with attraction: 1.836e+20 cm^-3
Limit with attraction and degeneracy: 1.608e+20 cm^-3
Change by both: 38.2 %
Isolated acceptor binding (rough): 0.045 eV
Hydrogenic radius: 1.367 nm
Screening length/radius: 0.570 (no unit)
Screened acceptor of rough binding binds a hole: no
Bulk modulus (rough): 100 GPa
Relaxation volume size (rough): 0.015 nm^3
Elastic interaction scale: 0.0163 eV
Elastic scale over twice kT, not the change of N: 7.4 %
Change of N for gap smaller by 0.1 eV: -0.31 %
success
```
